# Electron-affinity change of Si(111) from a monolayer of outward dipoles: verification in Python

```python
# Result under test: a monolayer of outward dipoles (positive end in vacuum)
# changes the electron affinity chi by  -e N p / eps0, i.e. lowers it.
# N: dipoles per area; p: moment of one dipole; chi: vacuum level just
# outside the surface minus the conduction band edge at the surface.
# Internal units: nm, volt, elementary charge; energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

debye = 1e-21 / const.c                         # C m
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm per e

# Inputs: the first two define the problem, the others are rough values
moment_debye = 0.1
density_cm2 = 7.8e14
silicon_cell = 0.543          # nm, cubic lattice constant
charge_separation = 0.19      # nm
polarisability = 0.002        # nm^3, polarisability volume
image_height = 0.15           # nm, dipole centre above image plane
eps_silicon = 11.7
tilt_deg = 10.0
ripple_height = 0.30          # nm

N = density_cm2 * 1e-14                          # nm^-2
p = moment_debye * debye / (const.e * 1e-9)      # e nm
step = density_cm2 * 1e4 * moment_debye * debye / const.epsilon_0  # V
delta_chi = -step                                # eV
charge = p / charge_separation                   # e
layer_field = step / charge_separation           # V/nm

# Site density by counting atoms of one (111) plane of the fcc lattice
count_radius = 40.0
m = np.arange(-160, 161)
i, j = np.meshgrid(m, m)
r2 = (i**2 + j**2 + (i + j)**2) * (silicon_cell / 2)**2
counted_density = np.sum(r2 < count_radius**2) / (np.pi * count_radius**2)
assert abs(counted_density / N - 1) < 0.01

# Hexagonal lattice of dipole sites inside a large disc
spacing = np.sqrt(2 / (np.sqrt(3) * N))


def hexagonal_disc(radius):
    n = int(radius / (spacing * np.sqrt(3) / 2)) + 2
    k = np.arange(-n, n + 1)
    a, b = np.meshgrid(k, k)
    x = spacing * (a + b / 2)
    y = spacing * b * np.sqrt(3) / 2
    keep = x**2 + y**2 < radius**2
    return x[keep], y[keep]


disc_radius = 200.0
X, Y = hexagonal_disc(disc_radius)
rho2 = X**2 + Y**2


def pair_potential(z, tilt):
    """Potential (V) at lateral point (0.10, 0.05) nm from all charge pairs."""
    dx = charge_separation / 2 * np.sin(tilt)
    dz = charge_separation / 2 * np.cos(tilt)
    x0, y0 = 0.10, 0.05
    plus = 1 / np.sqrt((X + dx - x0)**2 + (Y - y0)**2 + (z - dz)**2)
    minus = 1 / np.sqrt((X - dx - x0)**2 + (Y - y0)**2 + (z + dz)**2)
    return coulomb * charge * np.sum(plus - minus)


# Electron energy outside minus inside, straight from Coulomb's law.
# The finite disc lowers the step by about z/R = 0.5 percent.
tilt = np.radians(tilt_deg)
summed_chi = -(pair_potential(1.0, 0.0) - pair_potential(-1.0, 0.0))
summed_tilted = -(pair_potential(1.0, tilt) - pair_potential(-1.0, tilt))
assert summed_chi < 0
assert abs(summed_chi / delta_chi - 1) < 0.01
assert abs(summed_tilted / summed_chi - np.cos(tilt)) < 1e-3


def poisson_step(centre):
    """Potential step (V) with silicon at z < 0, layer centred at centre."""
    z = np.linspace(-1.0, 1.0, 4001)
    h = z[1] - z[0]
    width = 0.02

    def sheet(position):
        g = np.exp(-(z - position)**2 / (2 * width**2))
        return g / (width * np.sqrt(2 * np.pi))

    rho = N * charge * (sheet(centre + charge_separation / 2)
                        - sheet(centre - charge_separation / 2))
    eps_face = np.where((z[:-1] + z[1:]) / 2 < 0, eps_silicon, 1.0)
    right = np.append(eps_face[1:], 0.0)         # zero field at the top
    bands = np.zeros((3, len(z) - 1))
    bands[0, 1:] = -eps_face[1:]
    bands[1] = eps_face + right
    bands[2, :-1] = -eps_face[1:]
    source = 4 * np.pi * coulomb * rho[1:] * h**2
    return solve_banded((1, 1), bands, source)[-1]


step_outside = poisson_step(0.4)
step_inside = poisson_step(-0.4)
assert abs(step_outside / step - 1) < 1e-3
assert abs(step_inside * eps_silicon / step - 1) < 1e-3

# Depolarisation: sum of 1/r^3 over neighbours, with the far tail added
tail = 2 * np.pi * N / disc_radius
S = np.sum(rho2[rho2 > 1e-12]**-1.5) + tail
reduction = 1 / (1 + polarisability * S)
chi_depolarised = delta_chi * reduction

# Coupled dipoles on a finite patch, solved as linear equations; the
# missing tail beyond 8 nm limits the agreement to about one percent.
px, py = hexagonal_disc(8.0)
dist = np.hypot(px[:, None] - px[None, :], py[:, None] - py[None, :])
np.fill_diagonal(dist, np.inf)
matrix = np.eye(len(px)) + polarisability / dist**3
moments = np.linalg.solve(matrix, np.ones(len(px)))
centre_ratio = moments[np.argmin(px**2 + py**2)]
assert abs(centre_ratio / reduction - 1) < 0.02

# Reciprocal lattice sums for ripple and image field, against direct sums
G1 = 4 * np.pi / (np.sqrt(3) * spacing)
k = np.arange(-6, 7)
u, v = np.meshgrid(k, k)
G = G1 * np.sqrt(u**2 + v**2 + u * v)
G = G[G > 0]
ripple_fraction = np.sum(np.exp(-G * ripple_height))
ripple = step / 2 * ripple_fraction
r = np.sqrt(rho2 + ripple_height**2)
direct_potential = np.sum(ripple_height / r**3) + tail * ripple_height
direct_fraction = direct_potential / (2 * np.pi * N) - 1
assert abs(direct_fraction / ripple_fraction - 1) < 0.01

h_image = 2 * image_height
image_sum = 2 * np.pi * N * np.sum(G * np.exp(-G * h_image))
r = np.sqrt(rho2 + h_image**2)
direct_image = np.sum((2 * h_image**2 - rho2) / r**5) - tail
assert abs(direct_image / image_sum - 1) < 0.01
beta = (eps_silicon - 1) / (eps_silicon + 1)
chi_images = delta_chi / (1 + polarisability * (S - beta * image_sum))

unit_step = 1e18 * debye / const.epsilon_0
print(f"dipole moment: {moment_debye:.2f} D")
print(f"dipole moment in SI: {moment_debye * debye:.4e} C m")
print(f"dipole density: {density_cm2:.2e} cm^-2")
print(f"silicon lattice constant (rough): {silicon_cell:.3f} nm")
print(f"counted (111) site density: {counted_density * 1e14:.2e} cm^-2")
print(f"site spacing at the given density: {spacing:.3f} nm")
print(f"step for 1 D at 1e14 cm^-2: {unit_step:.4f} V")
print(f"potential step, outside minus inside: {step:+.4f} V")
print(f"electron affinity change: {delta_chi:+.4f} eV")
print(f"same from Coulomb sum over pairs: {summed_chi:+.4f} eV")
print(f"number of pairs in that sum: {len(X)}")
print(f"radius of that disc: {disc_radius:.0f} nm")
print(f"charge separation (rough): {charge_separation:.2f} nm")
print(f"equivalent charge at each end: {charge:.4f} e")
print(f"mean field inside the layer: {layer_field * 10:.1f} MV/cm")
print(f"silicon relative permittivity (rough): {eps_silicon:.1f}")
print(f"Poisson step, layer outside silicon: {step_outside:.4f} V")
print(f"Poisson step, layer inside silicon: {step_inside:.4f} V")
print(f"polarisability volume (rough): {polarisability:.4f} nm^3")
print(f"lattice sum S of 1/r^3: {S:.1f} nm^-3")
print(f"product alpha S: {polarisability * S:.3f}")
print(f"moment ratio from formula: {reduction:.3f}")
print(f"moment ratio from coupled dipoles: {centre_ratio:.3f}")
print(f"affinity change with depolarisation: {chi_depolarised:+.3f} eV")
print(f"dipole height above image plane (rough): {image_height:.2f} nm")
print(f"image factor beta: {beta:.3f}")
print(f"image lattice sum I: {image_sum:.1f} nm^-3")
print(f"affinity change with images as well: {chi_images:+.3f} eV")
print(f"tilt considered: {tilt_deg:.0f} degrees")
print(f"affinity change with tilt only: {delta_chi * np.cos(tilt):+.4f} eV")
print(f"shortest reciprocal vector G: {G1:.2f} nm^-1")
print(f"height for ripple estimate: {ripple_height:.2f} nm")
print(f"potential ripple above a site: {ripple * 1000:.2f} mV")
print("checks complete")
```

Output:

```
dipole moment: 0.10 D
dipole moment in SI: 3.3356e-31 C m
dipole density: 7.80e+14 cm^-2
silicon lattice constant (rough): 0.543 nm
counted (111) site density: 7.84e+14 cm^-2
site spacing at the given density: 0.385 nm
step for 1 D at 1e14 cm^-2: 0.3767 V
potential step, outside minus inside: +0.2938 V
electron affinity change: -0.2938 eV
same from Coulomb sum over pairs: -0.2924 eV
number of pairs in that sum: 980215
radius of that disc: 200 nm
charge separation (rough): 0.19 nm
equivalent charge at each end: 0.0110 e
mean field inside the layer: 15.5 MV/cm
silicon relative permittivity (rough): 11.7
Poisson step, layer outside silicon: 0.2938 V
Poisson step, layer inside silicon: 0.0251 V
polarisability volume (rough): 0.0020 nm^3
lattice sum S of 1/r^3: 193.7 nm^-3
product alpha S: 0.387
moment ratio from formula: 0.721
moment ratio from coupled dipoles: 0.727
affinity change with depolarisation: -0.212 eV
dipole height above image plane (rough): 0.15 nm
image factor beta: 0.843
image lattice sum I: 20.0 nm^-3
affinity change with images as well: -0.217 eV
tilt considered: 10 degrees
affinity change with tilt only: -0.2894 eV
shortest reciprocal vector G: 18.86 nm^-1
height for ripple estimate: 0.30 nm
potential ripple above a site: 3.14 mV
checks complete
```
